# Chemical Capacitance of an Oxide with Doubly Charged Vacancies and Electrons: verification in Python

```python
# Result under test: chemical capacitance per volume of an oxide with
# mobile vacancies (charge +z e, density c) and electrons (density n):
#     C_v = (e^2/kT) / (1/(z^2 c) + 1/n),   z = 2 for oxygen vacancies.
# Neutrality: z c + B = n, with B a fixed background charge density / e.
# Chemical voltage U: dU = -d(mu_O)/(2e), positive when oxygen is removed.
# Lengths are in cm, densities in cm^-3, thermal energy kT in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

e = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm


def thermal(T):
    return const.k * T / e


def series_capacitance(c, n, kT, z=2):
    return e / kT / (1 / (z**2 * c) + 1 / n)


# --- Test: curvature of a free energy obtained by counting states ---
sites, N, h = 1e10, 1e6, 5e3
for z in (1, 2, 3):
    for background in (0.0, -0.8 * z * N, 3.0 * z * N):
        def free_energy(v):
            electrons = z * v + background
            ln_ways = (gammaln(sites + 1) - gammaln(v + 1)
                       - gammaln(sites - v + 1))
            return -ln_ways + gammaln(electrons + 1)
        curvature = (free_energy(N + h) - 2 * free_energy(N)
                     + free_energy(N - h)) / h**2
        counted = z**2 / curvature
        electrons0 = z * N + background
        formula = 1 / (1 / (z**2 * N) + 1 / electrons0)
        assert abs(counted / formula - 1) < 5e-4
        if z > 1:   # the rule without squared charges must fail
            unweighted = 1 / (1 / N + 1 / electrons0)
            assert abs(counted / unweighted - 1) > 0.01

# --- Example inputs: rough values, reduced strontium titanate regime ---
T, T_room = 800.0, 300.0
kT, kT_room = thermal(T), thermal(T_room)
L = 50e-7
c0 = 1e19
n0 = 2 * c0
eps_r = 100.0
mass = 5.0
trap_depth = 0.1
gap = 3.0
cell_edge = 0.39e-7
D0, barrier = 5e-3, 0.6
D_e = 0.01
U_step = 0.010
acceptors = 1.8e19


# --- Test: defect equilibrium solved at changed oxygen pressure ---
def equilibrium(d_ln_p, c_ref, B):
    n_ref = 2 * c_ref + B
    target = np.log(c_ref) + 2 * np.log(n_ref) - 0.5 * d_ln_p

    def densities(x):
        return (max(-B / 2, 0) + np.exp(x), max(B, 0) + 2 * np.exp(x))

    def mismatch(x):
        c, n = densities(x)
        return np.log(c) + 2 * np.log(n) - target
    return densities(brentq(mismatch, 0, 70, xtol=1e-13, rtol=1e-15))


def titrated_capacitance(c_ref, B):
    d = 0.01
    c_hi = equilibrium(d, c_ref, B)[0]
    c_lo = equilibrium(-d, c_ref, B)[0]
    d_mu_O = 0.5 * kT * 2 * d
    return -4 * e * (c_hi - c_lo) / d_mu_O


for B in (0.0, -acceptors, 5e19):
    ratio = titrated_capacitance(c0, B) / series_capacitance(
        c0, 2 * c0 + B, kT)
    assert abs(ratio - 1) < 1e-3
C_v = series_capacitance(c0, n0, kT)
assert abs(C_v / (4 * e * c0 / (3 * kT)) - 1) < 1e-12
C_area = C_v * L
C_diel = eps_r * eps0 / L
C_acc = series_capacitance(c0, n0 - acceptors, kT)
share_V = C_v * kT / (e * 4 * c0)
share_e = C_v * kT / (e * n0)
slope_p = np.log(equilibrium(0.1, c0, 0)[1]
                 / equilibrium(-0.1, c0, 0)[1]) / 0.2
assert abs(slope_p + 1 / 6) < 1e-8

# --- Finite voltage step, solved from the defect equilibrium ---
ln_p_step = -4 * U_step / kT
c_step, n_step = equilibrium(ln_p_step, c0, 0)
assert abs(n_step / (n0 * np.exp(2 * U_step / (3 * kT))) - 1) < 1e-9
q_linear = C_area * U_step
q_step = 2 * e * (c_step - c0) * L

# --- Screening length, tested on the Boltzmann charge density ---
screen = e / (eps_r * eps0 * kT)        # cm; times density gives 1/length^2
kappa = np.sqrt(screen * (4 * c0 + n0))
debye = 1 / kappa
debye_electrons = 1 / np.sqrt(screen * n0)


def charge_density(phi):
    return e * (2 * c0 * np.exp(-2 * phi / kT) - n0 * np.exp(phi / kT))


dphi = 1e-4 * kT
response = -(charge_density(dphi) - charge_density(-dphi)) / (2 * dphi)
assert abs(response / (eps_r * eps0) / kappa**2 - 1) < 1e-6


# --- Test: neutral diffusion against the slow drift-diffusion mode ---
def slow_rate(q, c, n, DV, De):
    a = screen
    matrix = np.array([[DV * (q**2 + 4 * c * a), -2 * DV * c * a],
                       [-2 * De * n * a, De * (q**2 + n * a)]])
    return np.min(np.linalg.eigvals(matrix).real)


def chemical_diffusion(c, n, DV, De):
    sigma_V = 4 * e * c * DV / kT
    sigma_e = e * n * De / kT
    return (sigma_V * sigma_e / (sigma_V + sigma_e)
            / series_capacitance(c, n, kT))


D_V = D0 * np.exp(-barrier / kT)
for n_test in (n0, n0 - acceptors, 7e19):
    # the wave must be long even if only the weaker carrier screens
    q = 0.01 * np.sqrt(screen * min(4 * c0, n_test))
    for speed in (0.1, 1.0, 10.0, 1e4):
        mode = slow_rate(q, c0, n_test, D_V, speed * D_V) / q**2
        law = chemical_diffusion(c0, n_test, D_V, speed * D_V)
        assert abs(mode / law - 1) < 1e-3
D_chem = chemical_diffusion(c0, n0, D_V, D_e)
assert abs(D_chem / (3 * D_V) - 1) < 0.01
q_film = np.pi / (2 * L)                # one face open, one face sealed
tau = 1 / (D_chem * q_film**2)
tau_mode = 1 / slow_rate(q_film, c0, n0, D_V, D_e)
assert abs(tau_mode / tau - 1) < 0.02
D_V_room = D0 * np.exp(-barrier / kT_room)
tau_room = 1 / (3 * D_V_room * q_film**2)


# --- Neglected effect: electron degeneracy ---
def band_density(m, temp):
    x = 2 * np.pi * m * const.m_e * const.k * temp / const.h**2
    return 2 * x**1.5 * 1e-6


def fermi_integral(eta):
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)),
                 0, 9, epsabs=0, epsrel=1e-11)[0]
    return 2 / np.sqrt(np.pi) * value


def electron_stiffness(filling):
    eta = brentq(lambda x: np.log(fermi_integral(x) / filling), -15, 10)
    d = 0.01
    return 2 * d / np.log(fermi_integral(eta + d)
                          / fermi_integral(eta - d))


Nc = band_density(mass, T)
stiff = electron_stiffness(n0 / Nc)
assert abs(stiff - 1 - n0 / Nc / np.sqrt(8)) < 1e-4
change_deg = 1.5 / (0.5 + stiff) - 1
stiff_light = electron_stiffness(n0 / band_density(1.0, T))
change_light = 1.5 / (0.5 + stiff_light) - 1

# --- Neglected effect: finite number of oxygen sites ---
site_fraction = c0 * cell_edge**3 / 3
change_site = 1.5 / (0.5 / (1 - site_fraction) + 1) - 1

# --- Neglected effect: Debye-Hueckel interaction ---
bjerrum = e / (4 * np.pi * eps_r * eps0 * kT)
cloud_charge = quad(lambda s: -s * np.exp(-s), 0, np.inf)[0]
cloud_potential = bjerrum * kappa * quad(
    lambda s: -np.exp(-s), 0, np.inf)[0]
assert abs(cloud_charge + 1) < 1e-8     # cloud neutralizes the ion
assert abs(cloud_potential + bjerrum * kappa) < 1e-8


def neutral_potential(ln_scale):
    # (mu_V/2 + mu_e)/kT; charging work is half charge times potential
    pot = cloud_potential * np.exp(ln_scale / 2)
    return 1.5 * ln_scale + 0.5 * (4 * pot / 2) + 0.5 * pot


stiff_DH = (neutral_potential(1e-3) - neutral_potential(-1e-3)) / 2e-3
change_DH = 1.5 / stiff_DH - 1


# --- Neglected effect: one electron trapped at a vacancy ---
def trapping(temp, depth):
    kt = thermal(temp)
    K = band_density(mass, temp) / 2 * np.exp(-depth / kt)

    def state(ln_n):
        n = np.exp(ln_n)
        free = n / (2 + n / K)          # doubly charged vacancies
        return free, free * (1 + n / K)
    x = brentq(lambda y: np.log(state(y)[1] / c0), 30, 50)
    d = 1e-3
    f1, t1 = state(x - d)
    f2, t2 = state(x + d)
    capacity = 4 * e * (t2 - t1) / (kt * (np.log(f2 / f1) + 4 * d))
    return 1 - state(x)[0] / c0, capacity / (4 * e * c0 / (3 * kt)) - 1


assert abs(trapping(T, -2.0)[1]) < 1e-6  # no trapping: ideal result
trapped, change_trap = trapping(T, trap_depth)
trapped_room, change_room = trapping(T_room, trap_depth)
hole_ratio = Nc**2 * np.exp(-gap / kT) / n0**2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough values, reduced strontium titanate regime)")
show("Temperature", T, "K")
show("Thermal energy kT", kT, "eV")
show("Film thickness", L * 1e7, "nm")
show("Vacancy density c", c0, "cm^-3")
show("Electron density n", n0, "cm^-3")
show("Relative permittivity", eps_r)
show("Density-of-states mass", mass, "electron masses")
show("Trap depth", trap_depth, "eV")
show("Band gap", gap, "eV")
show("Cubic cell edge (3 oxygen sites)", cell_edge * 1e7, "nm")
show("Vacancy diffusion prefactor", D0, "cm2/s")
show("Vacancy migration barrier", barrier, "eV")
show("Electron diffusion coefficient at 800 K", D_e, "cm2/s")
print("CAPACITANCE")
show("Vacancy part alone, 4 e^2 c/kT", 4 * e * c0 / kT, "F/cm3")
show("Electron part alone, e^2 n/kT", e * n0 / kT, "F/cm3")
show("Series result C_v", C_v, "F/cm3")
show("From defect equilibrium", titrated_capacitance(c0, 0), "F/cm3")
show("Chemical capacitance per area", C_area * 1e6, "uF/cm2")
show("Dielectric capacitance per area", C_diel * 1e6, "uF/cm2")
show("Ratio chemical/dielectric", C_area / C_diel)
show("Vacancy share of voltage", share_V)
show("Electron share of voltage", share_e)
show("Exponent of n in oxygen pressure", slope_p)
show("Acceptor density, compensated case", acceptors, "cm^-3")
show("Electron density, compensated case", n0 - acceptors, "cm^-3")
show("C_v, compensated case", C_acc, "F/cm3")
print("FINITE STEP")
show("Voltage step", U_step * 1e3, "mV")
show("Oxygen pressure ratio", np.exp(ln_p_step))
show("Charge, linear", q_linear * 1e6, "uC/cm2")
show("Charge, full equilibrium", q_step * 1e6, "uC/cm2")
show("Excess over linear", 100 * (q_step / q_linear - 1), "%", 3)
show("Field scale U/L", U_step / L * 1e-6, "MV/cm")
print("TRANSPORT")
show("Vacancy diffusion coefficient at 800 K", D_V, "cm2/s")
show("Chemical diffusion coefficient at 800 K", D_chem, "cm2/s")
show("Relaxation time at 800 K", tau * 1e6, "us")
show("Same with Poisson equation kept", tau_mode * 1e6, "us")
show("Relaxation time at 300 K, no trapping", tau_room, "s", 2)
print("NEGLECTED EFFECTS (change of C_v unless stated)")
show("Debye length, both carriers", debye * 1e7, "nm", 3)
show("Debye length, electrons alone", debye_electrons * 1e7, "nm", 3)
show("Band density of states at 800 K", Nc, "cm^-3", 3)
show("Degeneracy, mass 5", 100 * change_deg, "%", 3)
show("Degeneracy, mass 1", 100 * change_light, "%", 3)
show("Finite oxygen sites", 100 * change_site, "%", 2)
show("Debye-Hueckel interaction", 100 * change_DH, "%", 3)
show("Singly charged vacancies, 800 K", 100 * trapped, "%", 3)
show("Trapping, 800 K", 100 * change_trap, "%", 3)
show("Singly charged vacancies, 300 K", 100 * trapped_room, "%", 3)
show("Trapping, 300 K", 100 * change_room, "%", 3)
show("Hole/electron density ratio, 800 K", hole_ratio, "", 2)
print("checks complete")
```

It prints:

```
INPUTS (rough values, reduced strontium titanate regime)
Temperature: 800 K
Thermal energy kT: 0.06894 eV
Film thickness: 50 nm
Vacancy density c: 1e+19 cm^-3
Electron density n: 2e+19 cm^-3
Relative permittivity: 100
Density-of-states mass: 5 electron masses
Trap depth: 0.1 eV
Band gap: 3 eV
Cubic cell edge (3 oxygen sites): 0.39 nm
Vacancy diffusion prefactor: 0.005 cm2/s
Vacancy migration barrier: 0.6 eV
Electron diffusion coefficient at 800 K: 0.01 cm2/s
CAPACITANCE
Vacancy part alone, 4 e^2 c/kT: 92.96 F/cm3
Electron part alone, e^2 n/kT: 46.48 F/cm3
Series result C_v: 30.99 F/cm3
From defect equilibrium: 30.99 F/cm3
Chemical capacitance per area: 154.9 uF/cm2
Dielectric capacitance per area: 1.771 uF/cm2
Ratio chemical/dielectric: 87.49
Vacancy share of voltage: 0.3333
Electron share of voltage: 0.6667
Exponent of n in oxygen pressure: -0.1667
Acceptor density, compensated case: 1.8e+19 cm^-3
Electron density, compensated case: 2e+18 cm^-3
C_v, compensated case: 4.427 F/cm3
FINITE STEP
Voltage step: 10 mV
Oxygen pressure ratio: 0.5598
Charge, linear: 1.549 uC/cm2
Charge, full equilibrium: 1.627 uC/cm2
Excess over linear: 4.99 %
Field scale U/L: 0.002 MV/cm
TRANSPORT
Vacancy diffusion coefficient at 800 K: 8.301e-07 cm2/s
Chemical diffusion coefficient at 800 K: 2.49e-06 cm2/s
Relaxation time at 800 K: 4.069 us
Same with Poisson equation kept: 4.12 us
Relaxation time at 300 K, no trapping: 8.1 s
NEGLECTED EFFECTS (change of C_v unless stated)
Debye length, both carriers: 2.52 nm
Debye length, electrons alone: 4.36 nm
Band density of states at 800 K: 1.22e+21 cm^-3
Degeneracy, mass 5: -0.384 %
Degeneracy, mass 1: -4.12 %
Finite oxygen sites: -0.0066 %
Debye-Hueckel interaction: 4.32 %
Singly charged vacancies, 800 K: 11.6 %
Trapping, 800 K: 7.67 %
Singly charged vacancies, 300 K: 80.3 %
Trapping, 300 K: 45.8 %
Hole/electron density ratio, 800 K: 4.7e-16
checks complete
```
